# Lattice-Expansion Part of the ZnO Gap Shrinkage with Temperature

## Problem

The band gap $E$ of zinc oxide falls on heating. Part of the fall occurs because the crystal expands. Near 300 K take these rough values for ZnO:

- isothermal bulk modulus $B = 140$ GPa;
- pressure coefficient of the gap at constant temperature $a = 25$ meV/GPa;
- volume expansion coefficient $\beta = 1.5\times10^{-5}$ K$^{-1}$.

(a) Treat the gap as a function of volume $V$ and temperature $T$. Separate its slope at constant pressure into a part at fixed volume and a part due to expansion, and express the second through $B$, $a$ and $\beta$.

(b) Evaluate the expansion part. What gap change does it give on heating by 100 K, and does the change of stiffness with volume matter over that interval?

(c) The total slope near 300 K is roughly $-0.3$ meV/K. What share is due to expansion?

(d) Estimate the expansion part of the gap change between 0 and 300 K, letting $\beta$ follow the heat capacity of oscillators with a single Einstein temperature of 400 K.

(e) ZnO is hexagonal and expands differently along its two axes. Estimate the error from using volume alone, and find the expansion part for a film clamped to a thick substrate. Take linear expansions $\alpha_a = 6\times10^{-6}$ K$^{-1}$ in the basal plane, $\alpha_c = 3\times10^{-6}$ K$^{-1}$ along the $c$ axis and $\alpha_s = 3\times10^{-6}$ K$^{-1}$ for the substrate. The $c$ axis is normal to the film. Use the rounded elastic constants $C_{11}=200$, $C_{12}=115$, $C_{13}=105$ and $C_{33}=210$ GPa.

## Solution

### (a) Separating the two parts

The three given coefficients are defined by

$$
\beta=\frac1V\left(\frac{\partial V}{\partial T}\right)_P,\qquad
B=-V\left(\frac{\partial P}{\partial V}\right)_T,\qquad
a=\left(\frac{\partial E}{\partial P}\right)_T .
$$

When the crystal is heated at constant pressure, $E(V,T)$ changes through both of its arguments. The chain rule gives

$$
\left(\frac{\partial E}{\partial T}\right)_P=
\left(\frac{\partial E}{\partial T}\right)_V+
\left(\frac{\partial E}{\partial V}\right)_T
\left(\frac{\partial V}{\partial T}\right)_P .
$$

The first term is the shift that remains if the volume is held fixed. It contains the coupling of the electrons to the lattice vibrations, whose amplitude grows with temperature. In a hexagonal crystal it also contains the effect of any change of cell shape at fixed volume, which part (e) takes up. The second term is the lattice-expansion part.

The last factor is $\beta V$. The volume derivative of the gap follows from the pressure coefficient, because at fixed temperature the volume determines the pressure:

$$
\left(\frac{\partial E}{\partial V}\right)_T=
\left(\frac{\partial E}{\partial P}\right)_T
\left(\frac{\partial P}{\partial V}\right)_T
= a\left(-\frac{B}{V}\right).
$$

Multiplying by $\beta V$ cancels the volume:

$$
\left(\frac{\partial E}{\partial T}\right)_P-
\left(\frac{\partial E}{\partial T}\right)_V=-\beta B a .
$$

The minus sign comes from the definition of $B$: pressure rises when volume falls. For positive $a$, compression opens the gap and expansion closes it. If $a$ were negative, expansion would open the gap.

The product $\beta B$ has a meaning of its own. A small change of pressure is

$$
dP=\left(\frac{\partial P}{\partial T}\right)_V dT-\frac{B}{V}\,dV .
$$

At constant pressure $dP=0$ and $dV=\beta V\,dT$, so

$$
\left(\frac{\partial P}{\partial T}\right)_V=\beta B .
$$

This is the pressure that builds up per kelvin if the crystal is heated at fixed volume under hydrostatic pressure. Letting it expand releases that pressure, and the gap falls by $a$ times the pressure released.

**A numerical check of the identity.** Consider a model solid with reference volume $V_0=23.8$ Å$^3$ per formula unit. Its static lattice has a bulk modulus linear in pressure, $140\ \text{GPa}+4P$, with $P=0$ at $V_0$. It has six oscillators per formula unit, with Einstein temperature $\theta=400\,(V/V_0)^{-0.7}$ K. Let $n=1/(e^{\theta/T}-1)$ be their occupation and $s=\ln(V/V_0)$. The gap in meV is taken as

$$
E=3400-3500\,s+2000\,s^2-120\,(V/V_0)^2\,n .
$$

The volume at each temperature follows from the free energy at zero pressure, with the zero-point energy of the oscillators included. At 300 K, numerical differentiation gives slopes of $-0.31889$ meV/K at constant pressure and $-0.26380$ meV/K at constant volume. Their difference is $-0.05509$ meV/K. The model's own coefficients, found separately, are $\beta=1.5222\times10^{-5}$ K$^{-1}$, $B=137.65$ GPa and $a=26.291$ meV/GPa. Their product $-\beta Ba$ is also $-0.05509$ meV/K. This tests the identity, not the model as a description of ZnO.

### (b) The numbers

It helps to find first how the gap responds to relative volume:

$$
D\equiv\left(\frac{\partial E}{\partial\ln V}\right)_T=-aB
=-(25\ \text{meV/GPa})(140\ \text{GPa})=-3.5\ \text{eV}.
$$

The expansion part is then

$$
\beta D=(1.5\times10^{-5}\ \text{K}^{-1})(-3500\ \text{meV})
=-0.0525\ \text{meV/K},
$$

or $-5.25\times10^{-5}$ eV/K. To the accuracy of the inputs, expansion shrinks the gap by 0.05 meV per kelvin.

The coefficient $\beta$ must be that of volume. The mean linear coefficient is $\beta/3$, and inserting it would give $-0.0175$ meV/K, one third of the correct value.

For heating by $\Delta T=100$ K with constant coefficients, the relative volume change is $\beta\Delta T=0.15\%$. The same change at fixed temperature would need a pressure of $-\beta B\Delta T=-0.21$ GPa, that is, a tension. The gap change is

$$
\Delta E=(25\ \text{meV/GPa})(-0.21\ \text{GPa})=-5.25\ \text{meV}.
$$

To see whether the change of stiffness matters, let the bulk modulus depend on pressure as $B+B'P$, with $B'=4$. With $s$ now the logarithm of the volume relative to its value before heating, the definition of the bulk modulus reads

$$
\frac{dP}{ds}=-(B+B'P).
$$

Separating the variables and integrating from $P=0$ at $s=0$ gives $\ln(1+B'P/B)=-B's$, and therefore

$$
P=\frac{B}{B'}\left(e^{-B's}-1\right)
\approx-Bs\left(1-\frac{B's}{2}\right).
$$

Here $s=\beta\Delta T=0.0015$, so the correction $B's/2$ is 0.3% of the leading term. If $a$ is held constant, the gap change becomes $-5.23$ meV instead of $-5.25$ meV. The difference is far below the uncertainty of the inputs. The rise of $\beta$ over the interval matters more: with the Einstein form of part (d), heating from 300 to 400 K gives $-5.44$ meV, about 4% more than with constant $\beta$.

### (c) Share of the total slope

With the rough total of $-0.3$ meV/K, the share of expansion is

$$
\frac{-0.0525}{-0.3}\approx 18\% .
$$

The remainder, $-0.3+0.0525\approx-0.25$ meV/K, belongs to the fixed-volume term. For these numbers the fixed-volume term accounts for most of the shrinkage. The result of (b) must therefore not be used as the full temperature coefficient of the gap.

### (d) From 0 to 300 K

Multiplying the room-temperature slope by 300 K would give $-15.75$ meV. This overstates the effect, because thermal expansion vanishes as $T\to0$.

In a solid whose oscillator frequencies all vary as $V^{-\gamma}$, with constant $\gamma$, the vibrational energy $U$ contributes a pressure $\gamma U/V$. Its temperature derivative at fixed volume is $\gamma C_V/V$, where $C_V$ is the heat capacity. By the result of (a) this equals $\beta B$. If $\gamma$, $B$ and $V$ vary little, $\beta$ is proportional to $C_V$. For a single Einstein temperature $\theta$, now held constant,

$$
\beta(T)\propto c(T)=\frac{x^2e^x}{(e^x-1)^2},\qquad x=\frac{\theta}{T}.
$$

The integral of $c$ is known, because $c$ is the temperature derivative of $\theta/(e^{\theta/T}-1)$:

$$
\int_0^T c(T')\,dT'=\frac{\theta}{e^x-1}.
$$

The shift with varying $\beta$, divided by the shift with $\beta$ held at its value at $T$, is therefore

$$
\frac{\theta/(e^x-1)}{T\,c(T)}
=\frac{x}{e^x-1}\cdot\frac{(e^x-1)^2}{x^2e^x}
=\frac{1-e^{-x}}{x}.
$$

At high temperature $x\to0$ and the ratio tends to 1, as it should when most of the interval lies in the region of constant $\beta$. At 300 K, $x=400/300=4/3$ and the ratio is 0.55. With $D$ held constant, the shift is

$$
0.55\times(-15.75\ \text{meV})\approx-8.7\ \text{meV}.
$$

A real crystal has a spectrum of frequencies, and their volume dependences differ. Modes whose frequency falls on compression contribute negatively to $\beta$. If such modes lie at low frequency, the shift can be much smaller in size than the figure above. ZnO is such a case: its measured expansion is negative at low temperature, which the Einstein form with a single $\gamma$ cannot reproduce. That figure is therefore only a rough estimate, and a measured $\beta(T)$ should replace the Einstein form where it is available.

### (e) Shape of the cell and clamped films

Two independent strains keep the symmetry of a hexagonal crystal: $e_a$, equal in all directions of the basal plane, and $e_c$ along the axis. To first order the gap changes by

$$
dE=D\,(2e_a+e_c)+S\,(e_c-e_a).
$$

The first bracket is the relative volume change. The second measures the change of shape, with a coefficient $S$ that the given data do not determine.

**Pressure.** Under hydrostatic pressure both normal stresses equal $-P$:

$$
(C_{11}+C_{12})e_a+C_{13}e_c=-P,\qquad
2C_{13}e_a+C_{33}e_c=-P .
$$

With the given constants, $315e_a+105e_c=-P$ and $210e_a+210e_c=-P$, with $P$ in GPa. Both are satisfied by $e_a=e_c=-P/420$. The relative volume change is $-3P/420=-P/140$, in agreement with $B=140$ GPa. For these rounded constants, pressure does not change the shape. The pressure coefficient then fixes $D=-3.5$ eV and contains nothing of $S$. This rests on the rounding. In general $-aB=D+S\,(e_c-e_a)/(2e_a+e_c)$, with the strains taken under pressure. For $C_{11}=209.7$, $C_{12}=121.1$, $C_{13}=105.1$ and $C_{33}=210.9$ GPa one finds $e_c/e_a=1.14$, and the second term is about 0.09 eV in size for $|S|=2$ eV.

**Free crystal.** Per kelvin, the volume strain is $2\alpha_a+\alpha_c=1.5\times10^{-5}$, which is the given $\beta$. The shape strain is $\alpha_c-\alpha_a=-3\times10^{-6}$. For a trial size $|S|=2$ eV, the neglected term is

$$
(2000\ \text{meV})(3\times10^{-6}\ \text{K}^{-1})=0.006\ \text{meV/K},
$$

with either sign. This is 11% of the main result. The value of $S$ is an assumed scale, so the 11% is not a bound. The identity of (a) stays exact under hydrostatic pressure: there the shape term is counted in the slope at fixed volume, because the shape changes on heating even when the volume is held. It becomes a correction to $-\beta Ba$ when the expansion part is meant to include every change of the lattice dimensions.

**Clamped film.** A thin film held by a thick substrate must follow it in the plane, so $e_a=\alpha_s$ per kelvin. Normal to the film it is free, and the normal stress vanishes. Stress arises from the difference between the actual strain and the free thermal strain:

$$
2C_{13}(\alpha_s-\alpha_a)+C_{33}(e_c-\alpha_c)=0 .
$$

Solving for the normal strain per kelvin gives

$$
e_c=\alpha_c+\frac{2C_{13}}{C_{33}}(\alpha_a-\alpha_s)
=(3+1\times3)\times10^{-6}=6\times10^{-6}\ \text{K}^{-1}.
$$

The substrate holds back the in-plane expansion, and the film responds by expanding more along its normal. This compensates only part of the lost volume: the volume strain per kelvin is $2\alpha_s+e_c=1.2\times10^{-5}$, and the volume part of the slope is

$$
(1.2\times10^{-5}\ \text{K}^{-1})(-3500\ \text{meV})=-0.042\ \text{meV/K}.
$$

This is 20% smaller in size than for the free crystal. The shape strain is now $e_c-\alpha_s=+3\times10^{-6}$ per kelvin, opposite in sign to that of the free crystal. The shape term again has size 0.006 meV/K for the trial $S$, but on this substrate its sign is reversed. For $S=+2$ eV the total expansion parts are $-0.0585$ meV/K for the free crystal and $-0.036$ meV/K for the film. For $S=-2$ eV they are $-0.0465$ and $-0.048$ meV/K. Whether clamping weakens the expansion part thus depends on $S$, and volume alone does not decide it.

### Use for real ZnO

The three coefficients given at the start are rough typical values for wurtzite ZnO near room temperature, and they justify one significant figure at most. The value of $\beta$ is on the high side: $\beta=1.1$ to $1.25\times10^{-5}$ K$^{-1}$, closer to expansions commonly reported at 300 K, gives about $-0.04$ meV/K and a share of 13 to 14%. For a free crystal, the shape term would move it by about a tenth if $|S|$ were 2 eV; the true size of $S$ is not fixed by the data used here. A device film bonded to a much thicker substrate is not free to expand in its plane. For the substrate chosen here, this lowers the size of the volume part from 0.0525 to 0.042 meV/K. A substrate with $\alpha_s>\alpha_a$ raises it instead, to 0.058 meV/K for $\alpha_s=7.5\times10^{-6}$ K$^{-1}$. The film estimate assumes that the film stays elastic and bonded, with its $c$ axis along the normal; cracking, plastic relaxation or mixed grain orientations would change it. It also assumes that free carriers or electrodes screen the piezoelectric field along $c$; an unscreened field stiffens the film and changes $e_c$. The values behind these estimates are listed in the numerical output.

## Computed values

```
INPUTS
bulk modulus B = 140 GPa
gap pressure coefficient a = 25 meV/GPa
volume expansion beta = 1.5e-05 1/K
MAIN RESULT
volume coefficient dE/dlnV = -3.50 eV
pressure per kelvin beta*B = 2.10 MPa/K
lattice-expansion slope = -0.0525 meV/K
same slope = -5.250e-05 eV/K
wrong slope if linear expansion is used = -0.0175 meV/K
HEATING BY 100 K
relative volume change = 0.150 percent
equivalent pressure = -0.210 GPa
gap change, linear = -5.250 meV
gap change, Murnaghan with B'=4 = -5.234 meV
MODEL TEST AT 300 K
model beta = 1.5222e-05 1/K
model B = 137.65 GPa
model a = 26.291 meV/GPa
model slope at constant P = -0.31889 meV/K
model slope at constant V = -0.26380 meV/K
difference of the two slopes = -0.055090 meV/K
-beta*B*a of the model = -0.055090 meV/K
NEGLECTED EFFECTS
rough total slope (input) = -0.3 meV/K
remainder at fixed volume = -0.25 meV/K
expansion share of total = 18 percent
Einstein temperature (input) = 400 K
0-300 K shift, constant beta = -15.75 meV
0-300 K shift, Einstein beta(T) = -8.70 meV
axial expansions a, c = 6e-06, 3e-06 1/K
trial shape coefficient = 2 eV
shape effect, free crystal = +/-0.0060 meV/K
shape effect / main slope = 11 percent
CLAMPED C-AXIS FILM
C11, C12 = 200, 115 GPa
C13, C33 = 105, 210 GPa
bulk modulus from these = 140.0 GPa
substrate expansion = 3e-06 1/K
out-of-plane film expansion = 6.00e-06 1/K
film volume expansion = 1.20e-05 1/K
film slope, volume part = -0.0420 meV/K
shape effect, film = +/-0.0060 meV/K
```
